# Many-atom bond orders from a Lanczos chain and consistent truncated energies: test program

```python
"""Bond-order expansion along a Lanczos chain, and its truncated sum rule.

Result under test, for orthonormal orbitals and real symmetric H:
  Theta_ij = -2 [ sum_n chi_0n,n0 da_n + 2 sum_n chi_0(n-1),n0 db_n ]
  chi_0m,n0 = (1/pi) Im integral up to E_F of G_0m G_n0
a_n, b_n : Lanczos coefficients of the chain started on orbital i
da_n,db_n: their derivatives when the start becomes |i> + (s/2)|j>
Theta_ij : bond order, twice the one-spin density matrix element
Truncation at N keeps da_0..da_(N-1), db_1..db_N. Then the intersite energy
sum_j H_ij Theta_ij equals the on-site energy 2 int (E-a_0) n_i dE when the
chain is continued beyond level N with the constants a_N, b_N.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import expit

GAUSS_X, GAUSS_W = np.polynomial.legendre.leggauss(400)


def occupied_arc(fermi, low):
    """Nodes and weights of a half circle above the real axis, low -> fermi."""
    radius = (fermi - low) / 2
    phase = np.exp(1j * np.pi * (1 - GAUSS_X) / 2)
    z = (fermi + low) / 2 + radius * phase
    return z, GAUSS_W * radius * phase * (-1j * np.pi / 2)


def tail_green(z, at, bt):
    """End Green function of a semi-infinite constant chain."""
    x = z - at
    return (x - np.sqrt(x - 2 * bt) * np.sqrt(x + 2 * bt)) / (2 * bt**2)


def chain_green(z, a, b, N, link=0.0, at=0.0, bt=1.0):
    """G_00..G_0N of levels 0..N plus a tail; also the tail self-energy."""
    S = link**2 * tail_green(z, at, bt) if link else 0 * z
    G = [None] * (N + 1)
    G[N] = 1 / (z - a[N] - S)
    for n in range(N - 1, -1, -1):
        G[n] = 1 / (z - a[n] - b[n + 1]**2 * G[n + 1])
    g = [G[0]]
    for n in range(1, N + 1):
        g.append(b[n] * G[n] * g[-1])
    return np.array(g), S


def responses(g, w):
    """chi_0n,n0 for n>=0 and chi_0(n-1),n0 for n>=1 (entry 0 unused)."""
    same = (g**2 @ w).imag / np.pi
    step = np.zeros(len(g))
    step[1:] = ((g[:-1] * g[1:]) @ w).imag / np.pi
    return same, step


def bond_orders(g, w, da, db, N, keep_last_a=False):
    same, step = responses(g, w)
    top = N + 1 if keep_last_a else N
    return -2 * (same[:top] @ da[:top] + 2 * step[1:N + 1] @ db[1:N + 1])


def onsite_energy(g, z, w, a0):
    return -2 / np.pi * np.sum(w * (z - a0) * g[0]).imag


def remainder_energy(g, S, w, b, N):
    R = b[N]**2 * g[N]**2 - b[N] * g[N - 1] * g[N] * S
    return -2 / np.pi * np.sum(w * R).imag


# ---------------- general cluster with no symmetry ----------------
def lanczos(H, start):
    size = len(H)
    a, b = np.zeros(size), np.zeros(size + 1)
    U = np.zeros((size, size))
    U[:, 0] = start / np.linalg.norm(start)
    for n in range(size):
        v = H @ U[:, n]
        a[n] = U[:, n] @ v
        for _ in range(2):
            v = v - U[:, :n + 1] @ (U[:, :n + 1].T @ v)
        if n + 1 < size:
            b[n + 1] = np.linalg.norm(v)
            U[:, n + 1] = v / b[n + 1]
    return a, b, U


def chain_derivatives(H, a, b, U):
    """da[n, j], db[n, j] for every partner orbital j of the start orbital."""
    size = len(H)
    one = np.eye(size)
    P = [one, (H - a[0] * one) / b[1]]
    for n in range(1, size - 1):
        P.append(((H - a[n] * one) @ P[n] - b[n] * P[n - 1]) / b[n + 1])
    da, db = np.zeros((size, size)), np.zeros((size, size))
    for n in range(size):
        if n + 1 < size:
            da[n] += b[n + 1] * U[:, n + 1] @ P[n]
        if n > 0:
            da[n] -= b[n] * U[:, n] @ P[n - 1]
            db[n] = b[n] * (U[:, n] @ P[n] - U[:, n - 1] @ P[n - 1]) / 2
    return da, db


rng = np.random.default_rng(5)
size = 7
H = rng.uniform(-1, 1, (size, size))
H = (H + H.T) / 2
levels, states = np.linalg.eigh(H)
gap = 1 + np.argmax(np.diff(levels)[1:5])
fermi_c = (levels[gap] + levels[gap + 1]) / 2
density = states[:, :gap + 1] @ states[:, :gap + 1].T
z_c, w_c = occupied_arc(fermi_c, -12.0)
z_test = np.array([0.3 + 0.4j, -0.8 + 0.2j])

# the closed form of the tail against a long explicit constant chain
long_a, long_b = np.full(400, 0.2), np.full(401, 0.7)
g_long, _ = chain_green(z_test, long_a, long_b, 399)
assert np.allclose(g_long[0], tail_green(z_test, 0.2, 0.7), atol=1e-10)

N_c = 2
truncated = np.zeros((size, size))
worst_exact = 0.0
for i in range(size):
    a, b, U = lanczos(H, np.eye(size)[i])
    da, db = chain_derivatives(H, a, b, U)
    others = [j for j in range(size) if j != i]
    # derivatives against finite differences of the Lanczos run itself
    if i == 0:
        s = 1e-4
        for j in others:
            ap, bp, _ = lanczos(H, np.eye(size)[i] + s / 2 * np.eye(size)[j])
            am, bm, _ = lanczos(H, np.eye(size)[i] - s / 2 * np.eye(size)[j])
            fa, fb = (ap - am) / (2 * s), (bp - bm) / (2 * s)
            scale = 1 + np.abs(da).max() + np.abs(db).max()
            assert np.abs(fa[:5] - da[:5, j]).max() < 1e-5 * scale
            assert np.abs(fb[:5] - db[:5, j]).max() < 1e-5 * scale
    # complete expansion against matrix inversion and density matrix
    g, _ = chain_green(z_test, a, b, size - 1)
    for k, z in enumerate(z_test):
        exact = np.linalg.inv(z * np.eye(size) - H)[i]
        series = g[:, k]**2 @ da + 2 * (g[:-1, k] * g[1:, k]) @ db[1:]
        assert np.abs((series - exact)[others]).max() < 1e-7
    g, _ = chain_green(z_c, a, b, size - 1)
    theta = bond_orders(g, w_c, da, db, size - 1, keep_last_a=True)
    err = np.abs((theta - 2 * density[i])[others]).max()
    worst_exact = max(worst_exact, err)
    assert err < 1e-7
    # sum rule for the coefficient derivatives
    sum_a, sum_b = da[:, others] @ H[i, others], db[:, others] @ H[i, others]
    assert np.allclose(sum_a, b[1:]**2 - b[:-1]**2, atol=1e-7)
    assert np.allclose(sum_b[1:], b[1:-1] * np.diff(a) / 2, atol=1e-7)
    # truncated chain: consistent tail agrees, arbitrary tail leaves R_N
    for link, at, bt in [(b[N_c], a[N_c], b[N_c]), (0.5, 0.3, 0.8)]:
        g, S = chain_green(z_c, a, b, N_c, link, at, bt)
        theta = bond_orders(g, w_c, da, db, N_c)
        diff = theta[others] @ H[i, others] - onsite_energy(g, z_c, w_c, a[0])
        assert abs(diff - remainder_energy(g, S, w_c, b, N_c)) < 1e-9
        if link == b[N_c]:
            assert abs(diff) < 1e-9
            truncated[i] = theta
print(f"cluster: worst error of full expansion {worst_exact:.1e}")
print(f"cluster: exact Theta_01 = {2 * density[0, 1]:.4f}")
print(f"cluster N=2: Theta_01 chain 0 {truncated[0, 1]:.4f},"
      f" chain 1 {truncated[1, 0]:.4f}")

# ---------------- bcc s band, one electron per atom ----------------
h1, h2 = -0.15, -0.10          # eV, first and second neighbours
lattice_nm = 0.56              # nm, rough
N_MAX, GRID = 10, 44           # torus too large for any walk to wrap round
first = [(x, y, z) for x in (1, -1) for y in (1, -1) for z in (1, -1)]
second = [tuple(sign * 2 * int(k == axis) for k in range(3))
          for axis in range(3) for sign in (1, -1)]


def shift(v, R):
    return np.roll(v, R, axis=(0, 1, 2))


def apply_h(v):
    return (h1 * sum(shift(v, R) for R in first)
            + h2 * sum(shift(v, R) for R in second))


u = [np.zeros((GRID,) * 3)]
u[0][0, 0, 0] = 1.0
a, b = np.zeros(N_MAX + 1), np.zeros(N_MAX + 1)
for n in range(N_MAX + 1):
    v = apply_h(u[n])
    a[n] = np.sum(u[n] * v)
    if n < N_MAX:
        v = v - a[n] * u[n] - (b[n] * u[n - 1] if n else 0)
        b[n + 1] = np.sqrt(np.sum(v * v))
        u.append(v / b[n + 1])

da, db = np.zeros((N_MAX, 2)), np.zeros((N_MAX + 1, 2))
for col, R in enumerate([(1, 1, 1), (2, 0, 0)]):
    moved = [shift(v, R) for v in u]
    D0 = [np.sum(u[n] * moved[n]) for n in range(N_MAX + 1)]
    D1 = [np.sum(u[n + 1] * moved[n]) for n in range(N_MAX)]
    for n in range(N_MAX):
        da[n, col] = b[n + 1] * D1[n] - (b[n] * D1[n - 1] if n else 0)
        db[n + 1, col] = b[n + 1] * (D0[n + 1] - D0[n]) / 2
bond_weight = np.array([8 * h1, 6 * h2])
assert np.allclose(da @ bond_weight, b[1:]**2 - b[:-1]**2, atol=1e-9)
assert np.allclose(db[1:] @ bond_weight, b[1:] * np.diff(a) / 2, atol=1e-9)


# reference from Bloch states
def bloch(mesh):
    c = np.cos(np.pi * (np.arange(mesh) + 0.5) / mesh)
    d = 2 * c**2 - 1
    prod = (c[:, None, None] * c[None, :, None] * c[None, None, :]).ravel()
    X, Y, Z = np.meshgrid(d, d, d, indexing="ij")
    return prod, ((X + Y + Z) / 3).ravel(), ((X*Y + Y*Z + Z*X) / 3).ravel()


def half_filled_energy(E):
    half = len(E) // 2
    return 2 * np.partition(E, half)[:half].sum() / len(E)


prod, cos2, _ = bloch(120)
band = 8 * h1 * prod + 6 * h2 * cos2
order = np.argpartition(band, len(band) // 2)[:len(band) // 2]
U_ref = half_filled_energy(band)
fermi_ref = band[order].max()
theta_ref = 2 * np.array([prod[order].sum(), cos2[order].sum()]) / len(band)
prod_s, cos2_s, cos3_s = bloch(60)
band_s = 8 * h1 * prod_s + 6 * h2 * cos2_s
U_small = half_filled_energy(band_s)
J = np.diag(a) + np.diag(b[1:], 1) + np.diag(b[1:], -1)
moment8 = np.linalg.matrix_power(J, 8)[0, 0]
assert abs(moment8 - np.mean(band**8)) < 1e-9 * abs(moment8) + 1e-12
bottom, top = 8 * h1 + 6 * h2, -8 * h1 + 6 * h2
assert abs(band.min() - bottom) < 5e-3 and abs(band.max() - top) < 5e-3

print(f"bcc: h1 = {h1:.2f} eV, h2 = {h2:.2f} eV, a_0 = {a[0]:.2f} eV")
print(f"band edges {bottom:.2f} and {top:.2f} eV")
print("n, a_n, b_n, da_n(1), db_n(1), da_n(2), db_n(2), all eV:")
for n in range(5):
    print(f" {n} {a[n]:8.5f} {b[n]:8.5f} {da[n,0]:8.5f} {db[n,0]:8.5f}"
          f" {da[n,1]:8.5f} {db[n,1]:8.5f}")

LOW = -6.0


def neutral_fermi(N):
    def excess(ef):
        z, w = occupied_arc(ef, LOW)
        g, _ = chain_green(z, a, b, N, b[N], a[N], b[N])
        return -2 / np.pi * np.sum(w * g[0]).imag - 1
    return brentq(excess, -1.7, 0.55, xtol=1e-12)


results = {}
for N in range(1, N_MAX + 1):
    ef = neutral_fermi(N)
    z, w = occupied_arc(ef, LOW)
    g, S = chain_green(z, a, b, N, b[N], a[N], b[N])
    theta = bond_orders(g, w, da, db, N)
    inter, onsite = theta @ bond_weight, onsite_energy(g, z, w, a[0])
    assert abs(inter - onsite) < 1e-9
    results[N] = (ef, theta, inter, onsite)
    if N == 2:
        same, step = responses(g, w)
        print(f"N=2 chi_00,00 {same[0]:.5f}, chi_01,10 {same[1]:.5f} 1/eV")
        print(f"N=2 chi_00,10 {step[1]:.5f}, chi_01,20 {step[2]:.5f} 1/eV")
print("N, E_F (eV), Theta1, Theta2, U_intersite, U_onsite (eV/atom):")
for N, (ef, theta, inter, onsite) in results.items():
    print(f" {N:2d} {ef:8.4f} {theta[0]:7.4f} {theta[1]:7.4f}"
          f" {inter:9.6f} {onsite:9.6f}")
worst = max(abs(r[2] - r[3]) for r in results.values())
print(f"largest |U_intersite - U_onsite| = {worst:.1e} eV")
print(f"k sum: E_F {fermi_ref:.4f} eV, Theta1 {theta_ref[0]:.4f},"
      f" Theta2 {theta_ref[1]:.4f}")
print(f"k sum: U = {U_ref:.5f} eV/atom")
print(f"k mesh shift 60 -> 120: {U_ref - U_small:.1e} eV")
assert abs(results[N_MAX][2] - U_ref) < 0.05 * abs(U_ref)

# other endings of the same chain at N = 4, at the same Fermi level
N = 4
ef = results[N][0]
z, w = occupied_arc(ef, LOW)
centre, quarter = (top + bottom) / 2, (top - bottom) / 4
print(f"N=4 endings at E_F = {ef:.4f} eV: U_inter, U_on, difference (eV)")
for name, link, at, bt in [("hard cut", 0.0, 0.0, 1.0),
                           ("band-edge tail", quarter, centre, quarter)]:
    g, S = chain_green(z, a, b, N, link, at, bt)
    inter = bond_orders(g, w, da, db, N) @ bond_weight
    onsite = onsite_energy(g, z, w, a[0])
    assert abs(inter - onsite - remainder_energy(g, S, w, b, N)) < 1e-9
    assert abs(inter - onsite) > 1e-6
    if link == 0.0:
        e, c = eigh_tridiagonal(a[:N + 1], b[1:N + 1])
        direct = 2 * np.sum((c[0]**2 * (e - a[0]))[e < ef])
        assert abs(direct - onsite) < 1e-6
    print(f" {name}: {inter:.5f} {onsite:.5f} {inter - onsite:.5f}")
g, S = chain_green(z, a, b, N, b[N + 1], a[N], b[N + 1])
inter = bond_orders(g, w, da, db, N, keep_last_a=True) @ bond_weight
onsite = onsite_energy(g, z, w, a[0])
assert abs(inter - onsite) < 1e-9
print(f" da_4 kept, tail a_4,b_5: {inter:.5f} {onsite:.5f}")

# ---------------- size of what the model leaves out ----------------
kT = const.k * 300 / const.e
mu = brentq(lambda m: np.mean(expit((m - band_s) / kT)) - 0.5, -1.5, 0.5)
U_hot = 2 * np.mean(band_s * expit((mu - band_s) / kT))
h3 = h1 * (np.sqrt(3) / 2 / np.sqrt(2))**2
U_third = half_filled_energy(band_s + 12 * h3 * cos3_s)
overlap = 0.1
norm = 1 + overlap * band_s / h1
assert norm.min() > 0
U_overlap = half_filled_energy(band_s / norm)
repulsion = 3.0
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
mass = hbar2_2m / (abs(h1 + h2) * lattice_nm**2)
free_width = hbar2_2m * (3 * np.pi**2 * 2 / lattice_nm**3)**(2 / 3)
print(f"300 K: kT = {kT:.4f} eV, shift of U {U_hot - U_small:.4f} eV")
print(f"third neighbours h3 = {h3:.4f} eV: shift {U_third - U_small:.3f} eV")
print(f"assumed overlap {overlap}: shift of U {U_overlap - U_small:.3f} eV")
print(f"assumed repulsion {repulsion:.1f} eV: unpolarized mean-field cost"
      f" {repulsion / 4:.2f} eV")
print(f"lattice constant {lattice_nm} nm: band mass {mass:.2f} m_e")
print(f"occupied width: model {fermi_ref - bottom:.2f} eV,"
      f" free electrons {free_width:.2f} eV")
print("ALL CHECKS PASSED")
```

Output:

```
cluster: worst error of full expansion 1.8e-13
cluster: exact Theta_01 = 0.1862
cluster N=2: Theta_01 chain 0 -0.2431, chain 1 0.0324
bcc: h1 = -0.15 eV, h2 = -0.10 eV, a_0 = 0.00 eV
band edges -1.80 and 0.60 eV
n, a_n, b_n, da_n(1), db_n(1), da_n(2), db_n(2), all eV:
 0  0.00000  0.00000 -0.15000  0.00000 -0.10000  0.00000
 1 -0.67500  0.48990 -0.05156  0.09186 -0.05938  0.09186
 2 -0.61208  0.58095 -0.01836 -0.01251 -0.00473 -0.00545
 3 -0.59071  0.60197 -0.00259 -0.00517  0.00238 -0.00038
 4 -0.59837  0.60336  0.00238  0.00097  0.00334  0.00192
N=2 chi_00,00 1.28406, chi_01,10 -0.15885 1/eV
N=2 chi_00,10 0.31161, chi_01,20 -0.33159 1/eV
N, E_F (eV), Theta1, Theta2, U_intersite, U_onsite (eV/atom):
  1   0.2609  0.2402  0.1054 -0.351531 -0.351531
  2   0.1714  0.2378  0.1162 -0.355047 -0.355047
  3   0.1776  0.2357  0.1167 -0.352863 -0.352863
  4   0.1779  0.2366  0.1147 -0.352732 -0.352732
  5   0.1788  0.2367  0.1143 -0.352624 -0.352624
  6   0.1788  0.2367  0.1141 -0.352515 -0.352515
  7   0.1788  0.2366  0.1142 -0.352490 -0.352490
  8   0.1791  0.2364  0.1145 -0.352379 -0.352379
  9   0.1791  0.2363  0.1146 -0.352363 -0.352363
 10   0.1796  0.2362  0.1148 -0.352298 -0.352298
largest |U_intersite - U_onsite| = 3.9e-16 eV
k sum: E_F 0.1814 eV, Theta1 0.2360, Theta2 0.1150
k sum: U = -0.35228 eV/atom
k mesh shift 60 -> 120: 2.0e-06 eV
N=4 endings at E_F = 0.1779 eV: U_inter, U_on, difference (eV)
 hard cut: -0.10965 -0.24353 0.13388
 band-edge tail: -0.35367 -0.35293 -0.00074
 da_4 kept, tail a_4,b_5: -0.35289 -0.35289
300 K: kT = 0.0259 eV, shift of U 0.0025 eV
third neighbours h3 = -0.0562 eV: shift 0.020 eV
assumed overlap 0.1: shift of U 0.137 eV
assumed repulsion 3.0 eV: unpolarized mean-field cost 0.75 eV
lattice constant 0.56 nm: band mass 0.49 m_e
occupied width: model 1.98 eV, free electrons 1.85 eV
ALL CHECKS PASSED
```
